\section*{Two-electron integrals from Legendre multipoles, Slater integrals and Gaunt coefficients}

\section{Separating the distance}

\textbf{Q:} In the central-field model of an atom the orbitals factorise in spherical coordinates, but $1/r_{12}$ contains both radii and the angle $\omega$ between the two position vectors under one square root. How can a two-electron integral ever be split into radial and angular parts?

\textbf{A:} By expanding in the ratio of the radii. Let $r_<$ and $r_>$ be the smaller and larger of $r_1,r_2$, and put $t=r_</r_><1$, $x=\cos\omega$. The cosine rule gives
\begin{equation}
\frac1{r_{12}}=\frac{1}{r_>}\,\frac1{\sqrt{1-2xt+t^2}}
=\sum_{k=0}^{\infty}\frac{r_<^k}{r_>^{k+1}}P_k(x),
\label{eq:multi}
\end{equation}
where $P_k(x)$ is, for now, just a name for the coefficient of $t^k$. Expanding the root in powers of $2xt-t^2$ shows that $P_k$ is a polynomial of degree $k$.

\textbf{Q:} Why should these be the Legendre polynomials?

\textbf{A:} Hold $\mathbf r_2$ fixed, with its direction as polar axis, and take $r_1<r_2$. Then $1/r_{12}$ obeys Laplace's equation in $\mathbf r_1$. For small $t$ the root is analytic in $t$ and $x$, so we may differentiate term by term:
\begin{equation}
0=\sum_k\frac{r_1^{k-2}}{r_2^{k+1}}\left\{k(k+1)P_k+\frac{d}{dx}\left[(1-x^2)\frac{dP_k}{dx}\right]\right\}.
\end{equation}
Each power of $r_1$ must vanish separately, so every brace is zero. That is Legendre's equation. At $x=1$ the root is $1/(1-t)=\sum_k t^k$, so $P_k(1)=1$. A polynomial solution with this value is the Legendre polynomial.

\textbf{Q:} Does the series converge for every angle?

\textbf{A:} For $t<1$, yes, and uniformly. Factorise $1-2t\cos\omega+t^2=(1-te^{i\omega})(1-te^{-i\omega})$ and use $(1-z)^{-1/2}=\sum_j a_jz^j$, whose coefficients $a_j=(2j)!/(4^jj!^2)$ are positive. Collecting $t^k$,
\begin{equation}
P_k(\cos\omega)=\sum_{j=0}^k a_ja_{k-j}e^{i(2j-k)\omega},
\qquad
|P_k(\cos\omega)|\le\sum_{j=0}^k a_ja_{k-j}=P_k(1)=1 .
\end{equation}
Stopping the series for $r_>/r_{12}$ at $k=K$ therefore leaves an error of at most $\sum_{k>K}t^k=t^{K+1}/(1-t)$. For $t=x=0.5$ the closed form is $1.1547$; the sum up to $k=4$ is $1.1460$ and up to $k=8$ it is $1.1553$. The bound weakens as $t\to1$, and at $t=x=1$, where the electrons meet, the series diverges.

\section{Separating the two directions}

\textbf{Q:} $P_k(\cos\omega)$ still mixes the directions of the two electrons.

\textbf{A:} It is a finite sum of products. Write $\mathbf n_1,\mathbf n_2$ for the directions and consider
\begin{equation}
S=\sum_{q=-k}^{k}Y_{kq}(\mathbf n_1)Y_{kq}^*(\mathbf n_2).
\end{equation}
The $Y_{kq}$ of given $k$ are an orthonormal basis for the eigenfunctions of the angular Laplacian with eigenvalue $-k(k+1)$. That operator commutes with rotations, so a rotation mixes them by a unitary matrix, which cancels between $Y_{kq}$ and $Y^*_{kq}$. Hence $S$ is unchanged when both directions are rotated together.

Rotate $\mathbf n_2$ onto the $z$ axis. There each $Y_{kq}$ with $q\ne0$ vanishes, because it contains $\sin^{|q|}\theta$. Since $Y_{k0}=\sqrt{(2k+1)/4\pi}\,P_k(\cos\theta)$, the remaining term is $S=\frac{2k+1}{4\pi}P_k(\cos\omega)\,P_k(1)$, and
\begin{equation}
P_k(\cos\omega)=\frac{4\pi}{2k+1}\sum_{q=-k}^{k}Y_{kq}(\mathbf n_1)Y_{kq}^*(\mathbf n_2).
\label{eq:add}
\end{equation}

\section{Reducing the integral}

\textbf{Q:} Now insert real orbitals. What exactly is being integrated?

\textbf{A:} Central-field spin-orbitals, all about the same nucleus:
\begin{equation}
\varphi_a=\frac{P_a(r)}{r}\,Y_{l_am_a}(\theta,\phi)\,\chi_{s_a},
\qquad \int_0^\infty|P_a|^2dr=1 .
\end{equation}
Here $P_a$, with an orbital label, is a radial function, not a Legendre polynomial; $\chi_{s_a}$ is spin up or down. The harmonics carry the Condon--Shortley phase, so $Y_{l,-m}=(-1)^mY_{lm}^*$. The integral is
\begin{equation}
\langle ab|g|cd\rangle=\int\!\!\int\varphi_a^*(1)\varphi_b^*(2)\,\frac{e^2}{4\pi\varepsilon_0r_{12}}\,\varphi_c(1)\varphi_d(2),
\end{equation}
with spin sums included. Electron 1 passes from $c$ to $a$, and electron 2 from $d$ to $b$. The interaction does not act on spin, so the spin sums give $\delta_{s_as_c}\delta_{s_bs_d}$.

\textbf{Q:} And the angles?

\textbf{A:} Insert \eqref{eq:multi} and \eqref{eq:add}. The azimuthal integral of electron 1 contains $e^{i(-m_a+q+m_c)\phi_1}$, and that of electron 2 contains $e^{i(-m_b-q+m_d)\phi_2}$. They vanish unless
\begin{equation}
q=m_a-m_c=m_d-m_b ,
\end{equation}
so $m_a+m_b=m_c+m_d$, and one $q$ survives. Share the factor $4\pi/(2k+1)$ equally between the electrons and define
\begin{equation}
c^k(lm,l'm')=\sqrt{\frac{4\pi}{2k+1}}\int Y_{lm}^*\,Y_{k,m-m'}\,Y_{l'm'}\,d\Omega ,
\label{eq:c}
\end{equation}
taken as zero if $|m-m'|>k$. The phases in $\phi$ cancel, so $c^k$ is real. Electron 1 gives $c^k(l_am_a,l_cm_c)$. Electron 2 carries the conjugated harmonic:
\begin{equation}
\int Y_b^*\,Y_{kq}^*\,Y_d\,d\Omega=\left[\int Y_d^*\,Y_{kq}\,Y_b\,d\Omega\right]^* .
\end{equation}
The bracket is real and has $q=m_d-m_b$, so this electron gives $c^k(l_dm_d,l_bm_b)$, with $d$ before $b$.

\textbf{Q:} Would $b$ before $d$ not do as well?

\textbf{A:} Not in general. Using $Y_{k,-q}=(-1)^qY^*_{kq}$ in \eqref{eq:c},
\begin{equation}
c^k(l'm',lm)=(-1)^{m-m'}c^k(lm,l'm'),
\end{equation}
so the wrong order reverses the sign of every term with odd $q$.

\textbf{Q:} You still have infinitely many $k$.

\textbf{A:} The angular integrals remove all but a few. Each $Y_{lm}$ is $e^{im\phi}\sin^{|m|}\theta$ times a polynomial in $\cos\theta$ of degree $l-|m|$. With $q=m-m'$, the number $|m|+|m'|-|q|$ is even and not negative, so the surplus sines in $Y^*_{lm}Y_{l'm'}$ become powers of $1-\cos^2\theta$. The product is thus
\begin{equation}
e^{-iq\phi}\sin^{|q|}\theta\times(\text{polynomial in }\cos\theta\text{ of degree}\le l+l'-|q|).
\end{equation}
The harmonics $Y_{L,-q}$ with $|q|\le L\le l+l'$ span all such functions. Since $Y_{kq}=(-1)^qY^*_{k,-q}$, orthogonality makes $c^k$ vanish for $k>l+l'$.

The same argument for the other two pairs of harmonics requires $l\le k+l'$ and $l'\le k+l$. Inversion multiplies the integrand by $(-1)^{l+k+l'}$, so this sum must be even. Altogether
\begin{equation}
|l-l'|\le k\le l+l',\qquad l+l'+k\ \text{even}.
\label{eq:sel}
\end{equation}

\textbf{Q:} Was it legitimate to integrate an infinite series term by term when it fails at $r_1=r_2$?

\textbf{A:} The order of integration settles that. The orbitals are bounded and decay at least exponentially, and the singularity of $1/r_{12}$ is integrable in three dimensions, so the whole integral converges absolutely and the angles may be done first. At fixed $r_1\ne r_2$ the series is uniformly convergent in angle and can be integrated term by term. What remains for the radial integration is a finite sum, and the line $r_1=r_2$ has zero area in the $(r_1,r_2)$ plane. The result is
\begin{align}
\langle ab|g|cd\rangle={}&\delta_{s_as_c}\delta_{s_bs_d}\,\delta_{m_a+m_b,\,m_c+m_d}\nonumber\\
&\times\sum_k c^k(l_am_a,l_cm_c)\,c^k(l_dm_d,l_bm_b)\,R^k(ab,cd),
\label{eq:main}\\
R^k(ab,cd)={}&\frac{e^2}{4\pi\varepsilon_0}\int_0^\infty\!\!\int_0^\infty\frac{r_<^k}{r_>^{k+1}}P_a^*(r_1)P_b^*(r_2)P_c(r_1)P_d(r_2)\,dr_1dr_2 .
\end{align}
Condition \eqref{eq:sel} must hold for both pairs $(l_a,l_c)$ and $(l_b,l_d)$. If no $k$ satisfies both, the integral is zero.

\textbf{Q:} Where does this stop working?

\textbf{A:} When the orbitals sit on different centres. About one chosen origin, a displaced orbital generally contains infinitely many harmonics, and the sum need not end. For one centre, the numerical check compared \eqref{eq:main} with a Gaussian integral code that uses no multipole series: for all $20736$ integrals over $12$ orbitals of $s$, $p$ and $d$ type, the largest difference was $1.1\times10^{-14}$ of $e^2/(4\pi\varepsilon_0a_0)$, where $a_0$ is the Bohr radius.

\section{Helium 1s2p}

\textbf{Q:} Show me a case where the formula tells us something about an atom.

\textbf{A:} Take excited helium with fixed hydrogenic orbitals: $1s$ for nuclear charge 2, and $2p$ for charge 1, as if the inner electron screened one unit completely. With $r$ in units of $a_0$,
\begin{equation}
P_{1s}=2\sqrt8\,r\,e^{-2r},\qquad P_{2p}=\frac{r^2e^{-r/2}}{\sqrt{24}},
\qquad E_0\equiv\frac{e^2}{4\pi\varepsilon_0a_0}=27.211\ \text{eV}.
\end{equation}
In the direct integral $J=\langle1s\,2p|g|1s\,2p\rangle$ electron 1 stays in $1s$, so \eqref{eq:sel} allows $k=0$ alone. As $c^0(lm,lm)=1$, $J=F^0\equiv R^0(1s2p,1s2p)$. In the exchange integral $K=\langle1s\,2p|g|2p\,1s\rangle$, taken with equal spins, each electron changes between $l=0$ and $l=1$, so only $k=1$ survives:
\begin{equation}
K=\left[c^1(00,1m)\right]^2G^1,\qquad G^1\equiv R^1(1s2p,2p1s).
\end{equation}
With $Y_{00}=1/\sqrt{4\pi}$ and $Y_{1,-m}=(-1)^mY_{1m}^*$,
\begin{equation}
c^1(00,1m)=\sqrt{\frac{4\pi}3}\,\frac{(-1)^m}{\sqrt{4\pi}}\int|Y_{1m}|^2d\Omega=\frac{(-1)^m}{\sqrt3},
\end{equation}
so $K=G^1/3$ for each $m$.

\textbf{Q:} And the radial integrals?

\textbf{A:} For $F^0$, first find the potential of the $1s$ charge, in units of $E_0$:
\begin{align}
V(r)&=\frac1r\int_0^r32s^2e^{-4s}ds+\int_r^\infty32s\,e^{-4s}ds\nonumber\\
&=\frac{1-(1+4r+8r^2)e^{-4r}}r+(8r+2)e^{-4r}
=\frac1r-\left(\frac1r+2\right)e^{-4r}.
\end{align}
Averaging over $P_{2p}^2=r^4e^{-r}/24$,
\begin{equation}
\frac{F^0}{E_0}=\frac{3!}{24}-\frac1{24}\left(\frac{3!}{5^4}+\frac{2\cdot4!}{5^5}\right)=\frac14-\frac{13}{12500}=\frac{778}{3125}.
\end{equation}
The $1/4$ is the value for a $1s$ charge concentrated at the nucleus; the small correction comes from the $2p$ electron penetrating it.

For $G^1$, the product $P_{1s}P_{2p}$ is $\sqrt{4/3}\,r^3e^{-5r/2}$. Call the larger radius $r$ and the smaller $rt$. The kernel times the measure is $(rt)/r^2\cdot r\,dr\,dt=t\,dr\,dt$, and the two orderings contribute equally:
\begin{equation}
\frac{G^1}{E_0}=\frac83\int_0^1\!dt\,t^4\int_0^\infty\!dr\,r^6e^{-5r(1+t)/2}
=\frac83\,6!\left(\frac25\right)^7\int_0^1\frac{t^4dt}{(1+t)^7}.
\end{equation}
With $w=t/(1+t)$ one has $dw=dt/(1+t)^2$ and $1/(1+t)=1-w$, so the last integral is
\begin{equation}
\int_0^{1/2}w^4(1-w)\,dw=\frac1{160}-\frac1{384}=\frac7{1920}.
\end{equation}
Since $\frac83\,6!=1920$, $G^1/E_0=7(2/5)^7=896/78125$. Hence $J=6.77$ eV and $K=0.104$ eV. A separate momentum-space calculation gives the same $K$.

\textbf{Q:} What would one observe?

\textbf{A:} A splitting between singlet and triplet. The spatial states $[1s(1)2p(2)\pm2p(1)1s(2)]/\sqrt2$ have mean repulsion $\frac12(J+J\pm K\pm K)=J\pm K$. The plus sign is symmetric and needs the antisymmetric singlet spin state; the minus sign goes with the triplet. The one-electron energies are equal for both, because $1s$ and $2p$ differ in $l$ and have no one-electron cross term. In this model the triplet thus lies lower by
\begin{equation}
2K=\tfrac23G^1=0.208\ \text{eV}.
\end{equation}
The origin is electrostatic, not magnetic. With the orbitals held fixed, antisymmetry makes the triplet's spatial function vanish where the electrons meet, and its mean repulsion is the smaller. Diagonalising the repulsion among all 12 determinants gives nine states at $6.67$ eV and three at $6.88$ eV. These digits belong to the fixed-orbital model. It leaves out orbital relaxation, correlation and relativistic effects, so for real helium the result should be read only as a rough estimate of the splitting. The mechanism does not carry over unchanged either: when the radial functions are allowed to relax, the triplet remains the lower state but its mean repulsion becomes the larger of the two, and the gain lies in the one-electron part of the energy.

\section{Two multipoles at once}

\textbf{Q:} Each of those sums had one term. I want to see several, with signs that matter.

\textbf{A:} Put both electrons in the same $2p$ shell, as an exercise in the algebra rather than a prediction for doubly excited helium. Now $k=0$ and $k=2$ are allowed. With $x=\cos\theta$ and $\int_{-1}^1x^2P_2\,dx=4/15$,
\begin{align}
c^2(10,10)&=\tfrac32\int_{-1}^1x^2P_2\,dx=\tfrac25,\\
c^2(1{\pm}1,1{\pm}1)&=\tfrac34\int_{-1}^1(1-x^2)P_2\,dx=-\tfrac15,\\
c^2(11,10)&=\tfrac{3\sqrt3}4\int_{-1}^1(1-x^2)x^2dx=\tfrac{\sqrt3}5,\\
c^2(11,1{-}1)&=-\tfrac34\sqrt{\tfrac38}\int_{-1}^1(1-x^2)^2dx=-\tfrac{\sqrt6}5 .
\end{align}
The last two use $\sqrt{4\pi/5}\,Y_{21}=-\sqrt{3/2}\,\sin\theta\cos\theta\,e^{i\phi}$ and $\sqrt{4\pi/5}\,Y_{22}=\sqrt{3/8}\,\sin^2\theta\,e^{2i\phi}$. Because $Y_{1,-1}=-Y_{11}^*$, also $c^2(10,1{-}1)=-\sqrt3/5$.

Take the pairs $(m_1,m_2)=(1,-1),(0,0),(-1,1)$. From \eqref{eq:main}, the element between the first two is $c^2(11,10)\,c^2(10,1{-}1)F^2=-\frac3{25}F^2$, and between the first and third it is $[c^2(11,1{-}1)]^2F^2=\frac6{25}F^2$. Here $F^k=R^k(2p2p,2p2p)$. Since $c^0$ is diagonal, the matrix is
\begin{equation}
F^0\,\mathbf 1+\frac{F^2}{25}\begin{pmatrix}1&-3&6\\-3&4&-3\\6&-3&1\end{pmatrix}.
\end{equation}
Multiplication confirms the eigenvectors $(1,0,-1)$, $(1,2,1)$ and $(1,-1,1)$, with eigenvalues $F^0-\frac15F^2$, $F^0+\frac1{25}F^2$ and $F^0+\frac25F^2$.

\textbf{Q:} And in numbers?

\textbf{A:} The same substitution as for $G^1$ gives
\begin{equation}
\frac{F^k}{E_0}=\frac{2\cdot8!}{24^2}\int_0^1\frac{t^{k+4}dt}{(1+t)^9}=140\int_0^{1/2}w^{k+4}(1-w)^{3-k}dw,
\end{equation}
so $F^0=\frac{93}{512}E_0=4.94$ eV and $F^2=\frac{45}{512}E_0=2.39$ eV. The eigenvalues are $4.46$, $5.04$ and $5.90$ eV. The lowest state is antisymmetric in space, hence a triplet. The highest has angular part proportional to $\sum_mY_{1m}(\mathbf n_1)Y_{1m}^*(\mathbf n_2)$, which by \eqref{eq:add} is proportional to $\cos\omega$: it favours electrons on the same line through the nucleus, including the same side.

\textbf{Q:} How do I know the signs are right?

\textbf{A:} Rotational symmetry checks them. With both electrons in $m=1$, the repulsion is $F^0+[c^2(11,11)]^2F^2=F^0+\frac1{25}F^2$. That state has total $L=2$, and its rotated partner with total $m=0$ must have the same energy. It does: $5.04$ eV is the middle eigenvalue. If the second coefficient were written in the wrong order, the elements $-3$ would become $+3$. The eigenvalues of this particular matrix would survive, since changing the sign of the $(0,0)$ basis state undoes the change, but the eigenvectors would not: the highest state would become $(1,1,1)$, which is not the rotationally invariant combination. The comparison of individual integrals with the Gaussian code does detect such an error.

\section*{Numbers as computed}
\begin{verbatim}
Bohr radius a0 = 5.291772e-11 m
Energy scale e^2/(4 pi eps0 a0) = 27.21139 eV
Series for r>/r12 at r</r> = 0.5, cos(omega) = 0.5 (dimensionless):
  closed form = 1.154701
  sum up to k = 0: 1.000000
  sum up to k = 1: 1.250000
  sum up to k = 2: 1.218750
  sum up to k = 4: 1.145996
  sum up to k = 8: 1.155310
Gaussian set: 12 orbitals, 20736 integrals, 1888 nonzero
  largest deviation = 1.1e-14 e^2/(4 pi eps0 a0)
Helium model charges: 1s Z = 2, 2p Z = 1
Angular coefficients (dimensionless):
  c^1(00,1+1) = -0.577350
  c^1(00,1+0) = +0.577350
  c^1(00,1-1) = -0.577350
  c^2(1+0,1+0) = +0.400000
  c^2(1+1,1+1) = -0.200000
  c^2(1-1,1-1) = -0.200000
  c^2(1+1,1+0) = +0.346410
  c^2(1+0,1-1) = -0.346410
  c^2(1+1,1-1) = -0.489898
Radial integrals: exact multiple of e^2/(4 pi eps0 a0), value in eV
  F0(1s,2p) = 778/3125 -> 6.77455 eV
  G1(1s,2p) = 896/78125 -> 0.31208 eV
  F0(2p,2p) = 93/512 -> 4.94269 eV
  F2(2p,2p) = 45/512 -> 2.39163 eV
1s2p direct J = 6.77455 eV
1s2p exchange K = G1/3 = 0.10403 eV
  K from momentum space = 0.10403 eV
1s2p triplet repulsion (9 states) = 6.67052 eV
1s2p singlet repulsion (3 states) = 6.87857 eV
Singlet-triplet splitting 2G1/3 = 0.20805 eV
2p2p matrix, M = 0, pairs (1,-1), (0,0), (-1,1), in eV:
  +5.03836  -0.28700  +0.57399
  -0.28700  +5.32535  -0.28700
  +0.57399  -0.28700  +5.03836
  eigenvalue F0-F2/5 = 4.46437 eV
  eigenvalue F0+F2/25 = 5.03836 eV
  eigenvalue F0+2F2/5 = 5.89934 eV
2p2p element with both m = 1: 5.03836 eV
\end{verbatim}
